# Inversion and depletion charge at twice the Fermi potential: a program that tests the result

```python
"""
Result under test: in a p-type MOS capacitor at surface potential 2*phi_F the
inversion charge per area Qi is only about Vt/(4*phi_F) of the depletion charge
Qd, although the surface electron density equals the acceptor density.

Symbols: u = potential/Vt, Vt = kT/q, phi_F = Vt*ln(NA/ni), us = surface u,
delta = bulk electron density / bulk hole density, L = sqrt(eps*Vt/(q*NA)).
Reduced charges are in units of q*NA*L, reduced depths in units of L.
Material parameters are rough typical values for silicon and SiO2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ai_zeros

q, kB, hbar = const.e, const.k, const.hbar
m0, eps0 = const.m_e, const.epsilon_0


def solve_profile(us, delta, cells=3000, length=20.0):
    """Finite-volume Newton solution of the Poisson-Boltzmann equation."""
    x = length * np.linspace(0.0, 1.0, cells + 1) ** 2
    h = np.diff(x)
    width = 0.5 * (h[1:] + h[:-1])
    u = us * np.clip(1.0 - x / np.sqrt(2.0 * us), 0.0, None) ** 2
    for _ in range(300):
        mid = u[1:-1]
        source = -np.expm1(-mid) + delta * np.expm1(mid)
        slope = np.exp(-mid) + delta * np.exp(mid)
        residual = ((u[2:] - mid) / h[1:] - (mid - u[:-2]) / h[:-1]
                    - width * source)
        bands = np.zeros((3, cells - 1))
        bands[0, 1:] = 1.0 / h[1:-1]
        bands[1] = -(1.0 / h[1:] + 1.0 / h[:-1]) - width * slope
        bands[2, :-1] = 1.0 / h[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        largest = np.max(np.abs(step))
        u[1:-1] += step * min(1.0, 1.0 / max(largest, 1e-300))
        if largest < 1e-8:
            return x, u
    raise RuntimeError("Poisson solver did not converge")


def profile_charges(x, u, delta):
    """Reduced inversion and depletion charge by integration over depth."""
    return (trapezoid(delta * np.expm1(u), x),
            trapezoid(-np.expm1(-u), x))


def quadrature_charges(us, delta):
    """The same two charges by integration over potential."""
    def field(u):
        return np.sqrt(2.0 * (np.expm1(-u) + u
                              + delta * (np.expm1(u) - u)))
    inversion = quad(lambda u: delta * np.expm1(u) / field(u),
                     0.0, us, limit=300)[0]
    depletion = quad(lambda u: -np.expm1(-u) / field(u),
                     0.0, us, limit=300)[0]
    return inversion, depletion


def sharp_ratio(us):
    fraction = 1.0 / (2.0 * np.sqrt(us * (us - 1.5)))
    return fraction / (1.0 - fraction)


# Rough silicon and oxide parameters, SI units
T = 300.0
NA, ni = 1e23, 1e16
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0
t_ox = 10e-9
Vt = kB * T / q
phiF = Vt * np.log(NA / ni)
us = 2.0 * phiF / Vt
delta = (ni / NA) ** 2
L = np.sqrt(eps_si * Vt / (q * NA))
charge_unit = q * NA * L

# Charges at twice the Fermi potential by two independent roads
x, u = solve_profile(us, delta)
qi_x, qd_x = profile_charges(x, u, delta)
qi, qd = quadrature_charges(us, delta)
ratio = qi / qd
assert abs(qi_x / qi - 1) < 5e-4
assert abs(qd_x / qd - 1) < 5e-4
assert abs((qi_x + qd_x) / np.sqrt(2 * us) - 1) < 5e-4
assert qi_x / qd_x < 0.02

# Electron decay depth from the solved profile against the field estimate
Es = charge_unit * (qi_x + qd_x) / eps_si
W = np.sqrt(2 * eps_si * 2 * phiF / (q * NA))
depth_tenth = L * np.interp(-(us - np.log(10.0)), -u, x)
assert abs(depth_tenth / (np.log(10.0) * Vt / Es) - 1) < 0.05
electron_density = delta * np.exp(u)
mean_depth = L * (trapezoid(x * electron_density, x)
                  / trapezoid(electron_density, x))

# Closed ratio formulas over a range of doping
scan = []
for doping in (1e21, 1e22, 1e23, 1e24):
    us_d = 2 * np.log(doping / ni)
    a, b = quadrature_charges(us_d, (ni / doping) ** 2)
    assert abs(sharp_ratio(us_d) / (a / b) - 1) < 3e-3
    assert abs((0.5 / us_d) / (a / b) - 1) < 0.07
    scan.append((doping, a / b))


# Additional surface potential that makes the two charges equal
def charge_difference(extra):
    a, b = quadrature_charges(us + extra, delta)
    return a - b


extra = brentq(charge_difference, 0.0, 10.0)
extra_sheet = brentq(lambda a: np.exp(a) - 3 * (us + a - 1), 1.0, 10.0)
x_eq, u_eq = solve_profile(us + extra, delta)
qi_eq, qd_eq = profile_charges(x_eq, u_eq, delta)
assert abs(qi_eq / qd_eq - 1) < 2e-3
assert abs(extra - extra_sheet) < 0.1
Cox = eps_ox / t_ox
VG = 2 * phiF + charge_unit * (qi + qd) / Cox
VG_eq = (2 * phiF + extra * Vt
         + charge_unit * (qi_eq + qd_eq) / Cox)

# Confinement: Airy levels for the two groups of silicon valleys
m_long, m_trans = 0.916 * m0, 0.19 * m0
m_dos = (m_long * m_trans ** 2) ** (1 / 3)
Nc = 12 * (m_dos * kB * T / (2 * np.pi * hbar ** 2)) ** 1.5
gap_to_fermi = kB * T * np.log(Nc / NA)
airy_roots = -ai_zeros(2500)[0]


def level_scale(mass, field):
    return (hbar ** 2 * (q * field) ** 2 / (2 * mass)) ** (1 / 3)


def subband_sheet(field):
    total = 0.0
    groups = ((2, m_long, m_trans),
              (4, m_trans, np.sqrt(m_long * m_trans)))
    for valleys, m_normal, m_plane in groups:
        energy = airy_roots * level_scale(m_normal, field)
        filling = np.log1p(np.exp(-(gap_to_fermi + energy) / (kB * T)))
        total += (valleys * m_plane * kB * T / (np.pi * hbar ** 2)
                  * filling.sum())
    return total


weak_field = 2e5
# A hard wall still excludes a thin layer, hence the three percent allowance.
assert abs(subband_sheet(weak_field) / (NA * Vt / weak_field) - 1) < 0.03
N_quantum = subband_sheet(Es)
quantum_factor = N_quantum / (NA * Vt / Es)
assert quantum_factor < 1
Ni_sheet = NA * L * qi
Nd_sheet = NA * L * qd
E0 = airy_roots[0] * level_scale(m_long, Es) / q
mean_field_eq = charge_unit * (qd_eq + 0.5 * qi_eq) / eps_si
E0_eq = airy_roots[0] * level_scale(m_long, mean_field_eq) / q

# Incomplete ionization with a rough acceptor depth and valence-band density
Nv, acceptor_depth = 3e25, 0.045
N1 = Nv / 4 * np.exp(-acceptor_depth / Vt)
p_bulk = 0.5 * (-N1 + np.sqrt(N1 ** 2 + 4 * N1 * NA))

# Higher temperature; gap is the linear extrapolation to zero temperature
T_hot, gap_extrapolated = 400.0, 1.2
ni_hot = ni * (T_hot / T) ** 1.5 * np.exp(
    gap_extrapolated * q / (2 * kB) * (1 / T - 1 / T_hot))
us_hot = 2 * np.log(NA / ni_hot)
qi_hot, qd_hot = quadrature_charges(us_hot, (ni_hot / NA) ** 2)

# Interface traps between midgap and the Fermi level at the surface
Dit = 1e14
N_trap = Dit * phiF

# Oxide field and rough tunnelling exponent
E_ox = eps_si * Es / eps_ox
barrier, m_ox = 3.1, 0.4 * m0
mean_barrier = (barrier - 0.5 * E_ox * t_ox) * q
log_tunnel = (-2 * t_ox * np.sqrt(2 * m_ox * mean_barrier) / hbar
              / np.log(10.0))

print(f"Temperature: {T:.0f} K; Vt: {Vt*1e3:.2f} mV")
print(f"Acceptors NA: {NA/1e6:.1e} cm^-3; ni: {ni/1e6:.1e} cm^-3")
print(f"Relative permittivity Si: {eps_si/eps0:.1f}; "
      f"SiO2: {eps_ox/eps0:.1f}")
print(f"Oxide thickness: {t_ox*1e9:.0f} nm")
print(f"phi_F: {phiF:.4f} V; 2 phi_F: {2*phiF:.4f} V; us: {us:.2f}")
print(f"Length L: {L*1e9:.2f} nm; depletion width W: {W*1e9:.1f} nm")
print(f"Surface electron density: {NA*electron_density[0]/1e6:.2e} cm^-3")
print(f"Surface field in Si: {Es/1e8:.4f} MV/cm")
print(f"Electron decay length Vt/Es: {Vt/Es*1e9:.3f} nm")
print(f"Mean electron depth, classical: {mean_depth*1e9:.3f} nm")
print(f"Depth where n is one tenth: {depth_tenth*1e9:.2f} nm")
print(f"Total charge Qs: {charge_unit*(qi+qd)*100:.4f} uC/cm2")
print(f"Depletion charge Qd: {charge_unit*qd*100:.4f} uC/cm2")
print(f"Inversion charge Qi: {charge_unit*qi*100:.5f} uC/cm2")
print(f"Qi as electrons: {Ni_sheet/1e4:.3e} cm^-2")
print(f"Qd as acceptors: {Nd_sheet/1e4:.3e} cm^-2")
print(f"Qi/Qd, quadrature: {100*ratio:.3f} percent")
print(f"Qi/Qd, depth integration: {100*qi_x/qd_x:.3f} percent")
print(f"Qi/Qd, Vt/(4 phi_F): {100*Vt/(4*phiF):.3f} percent")
print(f"Qi/Qd, sharper formula: {100*sharp_ratio(us):.3f} percent")
for doping, value in scan:
    print(f"Doping {doping/1e6:.0e} cm^-3: Qi/Qd {100*value:.2f} percent")
print(f"Extra potential for Qi=Qd: {extra:.3f} Vt = {extra*Vt:.4f} V")
print(f"Extra potential, thin-sheet estimate: {extra_sheet:.3f} Vt")
print(f"Surface potential at Qi=Qd: {2*phiF+extra*Vt:.4f} V")
print(f"Each charge at Qi=Qd: {charge_unit*qd_eq*100:.4f} uC/cm2")
print(f"Oxide capacitance: {Cox*100:.4f} uF/cm2")
print(f"Gate voltage from flat band at 2 phi_F: {VG:.3f} V")
print(f"Gate voltage from flat band at Qi=Qd: {VG_eq:.3f} V")
print(f"Gate voltage step between them: {VG_eq-VG:.3f} V")
print(f"Si conduction-band density Nc: {Nc/1e6:.2e} cm^-3")
print(f"Valley masses: {m_long/m0:.3f} and {m_trans/m0:.3f} m0")
print(f"Lowest confined level at 2 phi_F: {E0*1e3:.1f} meV")
print(f"Quantum/classical electron charge: {quantum_factor:.3f}")
print(f"Qi/Qd with confinement: {100*N_quantum/Nd_sheet:.2f} percent")
print(f"Degeneracy correction at 2 phi_F: "
      f"{100*NA/(2**1.5*Nc):.2f} percent")
print(f"Surface n/Nc at Qi=Qd, Boltzmann: {NA*np.exp(extra)/Nc:.2f}")
print(f"Lowest level at Qi=Qd, rough: {E0_eq*1e3:.0f} meV")
print(f"Acceptor depth: {acceptor_depth*1e3:.0f} meV; "
      f"Nv: {Nv/1e6:.0e} cm^-3")
print(f"Neutral acceptors in bulk: {100*(1-p_bulk/NA):.1f} percent")
print(f"Qi/Qd raised by them to about: {100*ratio*NA/p_bulk:.2f} percent")
print(f"Extrapolated gap used for ni(T): {gap_extrapolated:.1f} eV")
print(f"At {T_hot:.0f} K: ni {ni_hot/1e6:.1e} cm^-3, "
      f"Qi/Qd {100*qi_hot/qd_hot:.2f} percent")
print(f"Interface trap density: {Dit/1e4:.0e} cm^-2 eV^-1")
print(f"Trap charge, midgap to Fermi level: {N_trap/1e4:.2e} cm^-2")
print(f"Trap charge / inversion charge: {N_trap/Ni_sheet:.2f}")
print(f"Oxide field at 2 phi_F: {E_ox/1e8:.3f} MV/cm")
print(f"Oxide barrier: {barrier:.1f} eV; mass: {m_ox/m0:.1f} m0")
print(f"log10 of tunnelling factor: {log_tunnel:.0f}")
print("verified")
```

Output:

```
Temperature: 300 K; Vt: 25.85 mV
Acceptors NA: 1.0e+17 cm^-3; ni: 1.0e+10 cm^-3
Relative permittivity Si: 11.7; SiO2: 3.9
Oxide thickness: 10 nm
phi_F: 0.4167 V; 2 phi_F: 0.8334 V; us: 32.24
Length L: 12.93 nm; depletion width W: 103.8 nm
Surface electron density: 1.00e+17 cm^-3
Surface field in Si: 0.1606 MV/cm
Electron decay length Vt/Es: 1.610 nm
Mean electron depth, classical: 1.686 nm
Depth where n is one tenth: 3.81 nm
Total charge Qs: 0.1663 uC/cm2
Depletion charge Qd: 0.1637 uC/cm2
Inversion charge Qi: 0.00264 uC/cm2
Qi as electrons: 1.650e+10 cm^-2
Qd as acceptors: 1.022e+12 cm^-2
Qi/Qd, quadrature: 1.615 percent
Qi/Qd, depth integration: 1.615 percent
Qi/Qd, Vt/(4 phi_F): 1.551 percent
Qi/Qd, sharper formula: 1.614 percent
Doping 1e+15 cm^-3: Qi/Qd 2.30 percent
Doping 1e+16 cm^-3: Qi/Qd 1.90 percent
Doping 1e+17 cm^-3: Qi/Qd 1.62 percent
Doping 1e+18 cm^-3: Qi/Qd 1.41 percent
Extra potential for Qi=Qd: 4.648 Vt = 0.1201 V
Extra potential, thin-sheet estimate: 4.680 Vt
Surface potential at Qi=Qd: 0.9535 V
Each charge at Qi=Qd: 0.1734 uC/cm2
Oxide capacitance: 0.3453 uF/cm2
Gate voltage from flat band at 2 phi_F: 1.315 V
Gate voltage from flat band at Qi=Qd: 1.958 V
Gate voltage step between them: 0.643 V
Si conduction-band density Nc: 2.74e+19 cm^-3
Valley masses: 0.916 and 0.190 m0
Lowest confined level at 2 phi_F: 51.6 meV
Quantum/classical electron charge: 0.322
Qi/Qd with confinement: 0.51 percent
Degeneracy correction at 2 phi_F: 0.13 percent
Surface n/Nc at Qi=Qd, Boltzmann: 0.38
Lowest level at Qi=Qd, rough: 69 meV
Acceptor depth: 45 meV; Nv: 3e+19 cm^-3
Neutral acceptors in bulk: 6.6 percent
Qi/Qd raised by them to about: 1.73 percent
Extrapolated gap used for ni(T): 1.2 eV
At 400 K: ni 5.1e+12 cm^-3, Qi/Qd 2.71 percent
Interface trap density: 1e+10 cm^-2 eV^-1
Trap charge, midgap to Fermi level: 4.17e+09 cm^-2
Trap charge / inversion charge: 0.25
Oxide field at 2 phi_F: 0.482 MV/cm
Oxide barrier: 3.1 eV; mass: 0.4 m0
log10 of tunnelling factor: -48
verified
```
